**Surface-phonon limit of a one-oscillator silica half-space**

The program tests $\omega_s^2=(\varepsilon_\infty\omega_L^2+\omega_T^2)/(\varepsilon_\infty+1)$, where $\varepsilon_\infty$ is the high-frequency permittivity, $\omega_T$ and $\omega_L$ are the TO and LO wavenumbers, and $\omega_s$ is the vacuum surface-phonon limit at large wavevector. A finite-element eigenproblem for the coupled potential and ionic polarization, which does not use the condition $\varepsilon=-1$, must give one interface mode within 0.02 per centimetre of the formula and the expected decay on both sides. Both give 1200.89 per centimetre, or 0.1489 eV. The program also asserts the slope and sensitivities against finite differences, the leading retardation shift against a root of the full matching condition, and both modes of an oxide film on silicon against finite elements. For the rough or chosen parameters of the example, the shifts are about −0.05 per centimetre from retardation, +1.6 from the film and substrate, −3.2 from lower silica vibrations and −0.5 for the peak of the damped surface response. That response, the imaginary part of the reflection factor for an outside potential, has a full width of 70 per centimetre, much larger than these shifts.

## Numerical verification

```python
"""
Surface phonon of a lossless one-oscillator silica half-space facing vacuum.

Result under test: for wavevectors q much larger than w/c,
    w_s^2 = (e*L^2 + T^2)/(e + 1)
e: high-frequency permittivity; T, L: TO and LO wavenumbers (1/cm);
w: wavenumber of the vibration (1/cm); q: wavevector along surface (1/nm).
The formula is compared with a finite-element eigenproblem for the coupled
electric potential and ionic polarization. Neglected effects are then sized.
"""
import numpy as np
from scipy.constants import h, c, e as charge, k as boltzmann
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar

EPS_INF, TO, LO = 2.1, 1076.0, 1256.0
Q, Q_SMALL = 0.02, 0.002          # 1/nm, chosen
FILM = 100.0                      # nm, chosen
EPS_SI = 11.7                     # rough typical value
DAMPING = 70.0                    # 1/cm, rough typical value
LOWER_PAIRS = [(460.0, 510.0), (800.0, 820.0)]  # TO, LO in 1/cm, rough
DRIFT = 5.0                       # 1/cm, assumed thermal drift


def permittivity(w, damping=0.0):
    """Electronic background plus driven ionic oscillator."""
    strength = EPS_INF * (LO**2 - TO**2)
    if damping:
        return EPS_INF + strength / (TO**2 - w**2 - 1j * damping * w)
    return EPS_INF + strength / (TO**2 - w**2)


def surface_limit(e_inf, to, lo):
    return np.sqrt((e_inf * lo**2 + to**2) / (e_inf + 1))


def interface_modes(q, layers):
    """Layers: (thickness, background permittivity, is_silica, elements).

    Weak form: K phi + S psi = 0, with 4 pi P = -grad psi in silica,
    and (TO^2 - w^2) psi = EPS_INF (LO^2 - TO^2) phi.
    Thus S v = lam K v and w^2 = TO^2 + EPS_INF (LO^2 - TO^2) lam.
    Bulk LO modes have lam = 1/EPS_INF; lam = 0 has no field.
    """
    z = [0.0]
    background, silica = [], []
    for thickness, eps, is_silica, number in layers:
        z.extend(z[-1] + thickness * np.arange(1, number + 1) / number)
        background += [eps] * number
        silica += [is_silica] * number
    z = np.array(z)
    K = np.zeros((len(z), len(z)))
    S = np.zeros_like(K)
    for i, step in enumerate(np.diff(z)):
        block = (np.array([[1, -1], [-1, 1]]) / step
                 + q**2 * step / 6 * np.array([[2, 1], [1, 2]]))
        K[i:i+2, i:i+2] += background[i] * block
        if silica[i]:
            S[i:i+2, i:i+2] += block
    lam, vectors = eigh(S[1:-1, 1:-1], K[1:-1, 1:-1])
    keep = (lam > 1e-6) & (lam < 1 / EPS_INF - 1e-6)
    w = np.sqrt(TO**2 + EPS_INF * (LO**2 - TO**2) * lam[keep])
    return w, vectors[:, keep], z[1:-1]


ws = surface_limit(EPS_INF, TO, LO)
assert abs(ws - 1201) < 0.5

# Half-space: unequal meshes, so the two sides are not mirror images.
depth = 14 / Q
w_half, field, z = interface_modes(
    Q, [(depth, 1.0, False, 350), (depth, EPS_INF, True, 500)])
assert len(w_half) == 1
assert abs(w_half[0] - ws) < 0.02  # finite-element mesh error
profile = field[:, 0]
at_surface = np.interp(depth, z, profile)
decay_vac = np.interp(depth - 1 / Q, z, profile) / at_surface
decay_sil = np.interp(depth + 1 / Q, z, profile) / at_surface
assert abs(decay_vac - np.exp(-1)) < 1e-3
assert abs(decay_sil - np.exp(-1)) < 1e-3

# The permittivity rises between TO and LO and vanishes at LO.
band = np.linspace(TO + 0.1, LO, 2000)
assert np.all(np.diff(permittivity(band)) > 0)
assert abs(permittivity(LO)) < 1e-10

# Slope and sensitivities against central differences.
slope = 2 * ws * (EPS_INF + 1)**2 / (EPS_INF * (LO**2 - TO**2))
slope_num = (permittivity(ws + 0.01) - permittivity(ws - 0.01)) / 0.02
assert abs(slope_num / slope - 1) < 1e-5
sens_lo = EPS_INF * LO / ((EPS_INF + 1) * ws)
sens_to = TO / ((EPS_INF + 1) * ws)
sens_eps = (LO**2 - TO**2) / (2 * ws * (EPS_INF + 1)**2)


def root_from_definition(e_inf, to, lo):
    def condition(w):
        return e_inf + e_inf * (lo**2 - to**2) / (to**2 - w**2) + 1
    return brentq(condition, to + 1e-3, lo, xtol=1e-11)


num_lo = (root_from_definition(EPS_INF, TO, LO + 0.1)
          - root_from_definition(EPS_INF, TO, LO - 0.1)) / 0.2
num_to = (root_from_definition(EPS_INF, TO + 0.1, LO)
          - root_from_definition(EPS_INF, TO - 0.1, LO)) / 0.2
num_eps = (root_from_definition(EPS_INF + 1e-3, TO, LO)
           - root_from_definition(EPS_INF - 1e-3, TO, LO)) / 2e-3
assert abs(num_lo - sens_lo) < 1e-5
assert abs(num_to - sens_to) < 1e-5
assert abs(num_eps - sens_eps) < 1e-3

# Retardation: root of the full p-polarized matching condition.
PER_NM = 2 * np.pi * 1e-7         # converts 1/cm to radians per nm
k0 = PER_NM * ws


def retarded_mode(q):
    def matching(w):
        k = PER_NM * w
        eps = permittivity(w)
        return eps * np.sqrt(q**2 - k**2) + np.sqrt(q**2 - eps * k**2)
    return brentq(matching, TO + 1e-3, ws, xtol=1e-11)


shift_ret = retarded_mode(Q) - ws
shift_ret_small = retarded_mode(Q_SMALL) - ws
shift_ret_formula = -k0**2 / (Q**2 * slope)
assert shift_ret_small < shift_ret < 0
assert abs(shift_ret / shift_ret_formula - 1) < 0.01

# Oxide film on silicon: quadratic condition against finite elements.
t = np.exp(-2 * Q * FILM)
eps_roots = np.roots([1 - t, (1 + EPS_SI) * (1 + t), EPS_SI * (1 - t)])
w_film = np.sort(np.sqrt((EPS_INF * LO**2 - eps_roots * TO**2)
                         / (EPS_INF - eps_roots)))
w_film_fem, _, _ = interface_modes(
    Q, [(depth, 1.0, False, 350), (FILM, EPS_INF, True, 200),
        (depth, EPS_SI, False, 350)])
assert len(w_film_fem) == 2
assert np.max(np.abs(np.sort(w_film_fem) - w_film)) < 0.02
shift_film = w_film[1] - ws


# Lower silica vibrations: full root against a reduced background.
def lower_factor(w):
    return np.prod([(lo**2 - w**2) / (to**2 - w**2)
                    for to, lo in LOWER_PAIRS])


w_lower = brentq(lambda w: permittivity(w) * lower_factor(w) + 1,
                 TO + 1e-3, LO)
eps_reduced = EPS_INF * lower_factor(ws)
assert abs(w_lower - surface_limit(eps_reduced, TO, LO)) < 0.1
shift_lower = w_lower - ws


# Damping: peak and full width of the surface response.
def surface_loss(w):
    eps = permittivity(w, DAMPING)
    return ((eps - 1) / (eps + 1)).imag


peak = minimize_scalar(lambda w: -surface_loss(w), bounds=(1150, 1250),
                       method="bounded", options={"xatol": 1e-7}).x
half = surface_loss(peak) / 2
left = brentq(lambda w: surface_loss(w) - half, peak - 100, peak)
right = brentq(lambda w: surface_loss(w) - half, peak, peak + 100)
shift_damp = peak - ws
assert abs(shift_damp + DAMPING**2 / (8 * ws)) < 0.01
assert abs((right - left) / DAMPING - 1) < 0.01

# Assumed equal drift of both inputs.
shift_drift = surface_limit(EPS_INF, TO - DRIFT, LO - DRIFT) - ws
assert abs(shift_drift + DRIFT * (sens_lo + sens_to)) < 0.01

energy = h * c * 100 * ws / charge


def occupation(temperature):
    return 1 / np.expm1(energy * charge / (boltzmann * temperature))


print(f"High-frequency permittivity: {EPS_INF:.1f}")
print(f"TO wavenumber: {TO:.0f} 1/cm")
print(f"LO wavenumber: {LO:.0f} 1/cm")
print(f"TO squared: {TO**2:.0f} 1/cm^2")
print(f"LO squared: {LO**2:.0f} 1/cm^2")
print(f"Weight of LO squared: {EPS_INF/(EPS_INF+1):.4f}")
print(f"Weight of TO squared: {1/(EPS_INF+1):.4f}")
print(f"Surface wavenumber squared: {ws**2:.1f} 1/cm^2")
print(f"Surface wavenumber, formula: {ws:.2f} 1/cm")
print(f"Surface wavenumber, finite elements: {w_half[0]:.2f} 1/cm")
print(f"Surface phonon energy: {energy:.4f} eV")
print(f"Permittivity at surface mode: {permittivity(ws):.6f}")
print(f"Potential ratio at depth 1/q, vacuum: {decay_vac:.4f}")
print(f"Potential ratio at depth 1/q, silica: {decay_sil:.4f}")
print(f"One-oscillator static permittivity: {permittivity(0):.3f}")
print(f"Permittivity slope at surface mode: {slope:.5f} cm")
print(f"Sensitivity to LO: {sens_lo:.4f}")
print(f"Sensitivity to TO: {sens_to:.4f}")
print(f"Sensitivity to permittivity: {sens_eps:.2f} 1/cm per unit")
print(f"Light wavevector w_s/c: {k0:.3e} 1/nm")
print(f"Example wavevector q: {Q:.3f} 1/nm")
print(f"Ratio q c/w_s: {Q/k0:.1f}")
print(f"Surface wavelength 2 pi/q: {2*np.pi/Q:.0f} nm")
print(f"Retardation shift: {shift_ret:.4f} 1/cm")
print(f"Retardation shift, leading formula: {shift_ret_formula:.4f} 1/cm")
print(f"Smaller wavevector: {Q_SMALL:.3f} 1/nm")
print(f"Ratio q c/w_s, smaller q: {Q_SMALL/k0:.2f}")
print(f"Retardation shift, smaller q: {shift_ret_small:.2f} 1/cm")
print(f"Oxide thickness: {FILM:.0f} nm")
print(f"Silicon permittivity, rough: {EPS_SI:.1f}")
print(f"Factor exp(-2qd): {t:.5f}")
print(f"Film permittivity at vacuum-side mode: {max(eps_roots):.4f}")
print(f"Film vacuum-side mode: {w_film[1]:.2f} 1/cm")
print(f"Film silicon-side mode: {w_film[0]:.2f} 1/cm")
print(f"Film and substrate shift: {shift_film:.2f} 1/cm")
for number, (to, lo) in enumerate(LOWER_PAIRS, 1):
    print(f"Lower pair {number}, rough TO, LO: {to:.0f}, {lo:.0f} 1/cm")
print(f"Lower-mode factor at w_s: {lower_factor(ws):.4f}")
print(f"Reduced background permittivity: {eps_reduced:.3f}")
print(f"Surface mode with lower modes: {w_lower:.2f} 1/cm")
print(f"Shift from lower modes: {shift_lower:.2f} 1/cm")
print(f"Static permittivity with lower modes: "
      f"{permittivity(0)*lower_factor(0):.2f}")
print(f"Damping, rough: {DAMPING:.0f} 1/cm")
print(f"Peak shift from damping: {shift_damp:.2f} 1/cm")
print(f"Full width of surface response: {right-left:.1f} 1/cm")
print(f"Assumed downward drift of TO and LO: {DRIFT:.0f} 1/cm")
print(f"Resulting surface shift: {shift_drift:.2f} 1/cm")
print(f"Thermal occupation at 300 K: {occupation(300):.5f}")
print(f"Thermal occupation at 400 K: {occupation(400):.5f}")
print("OK")
```

Output:

```
High-frequency permittivity: 2.1
TO wavenumber: 1076 1/cm
LO wavenumber: 1256 1/cm
TO squared: 1157776 1/cm^2
LO squared: 1577536 1/cm^2
Weight of LO squared: 0.6774
Weight of TO squared: 0.3226
Surface wavenumber squared: 1442129.5 1/cm^2
Surface wavenumber, formula: 1200.89 1/cm
Surface wavenumber, finite elements: 1200.89 1/cm
Surface phonon energy: 0.1489 eV
Permittivity at surface mode: -1.000000
Potential ratio at depth 1/q, vacuum: 0.3679
Potential ratio at depth 1/q, silica: 0.3679
One-oscillator static permittivity: 2.861
Permittivity slope at surface mode: 0.02618 cm
Sensitivity to LO: 0.7085
Sensitivity to TO: 0.2890
Sensitivity to permittivity: 18.19 1/cm per unit
Light wavevector w_s/c: 7.545e-04 1/nm
Example wavevector q: 0.020 1/nm
Ratio q c/w_s: 26.5
Surface wavelength 2 pi/q: 314 nm
Retardation shift: -0.0544 1/cm
Retardation shift, leading formula: -0.0544 1/cm
Smaller wavevector: 0.002 1/nm
Ratio q c/w_s, smaller q: 2.65
Retardation shift, smaller q: -5.96 1/cm
Oxide thickness: 100 nm
Silicon permittivity, rough: 11.7
Factor exp(-2qd): 0.01832
Film permittivity at vacuum-side mode: -0.9577
Film vacuum-side mode: 1202.52 1/cm
Film silicon-side mode: 1104.24 1/cm
Film and substrate shift: 1.63 1/cm
Lower pair 1, rough TO, LO: 460, 510 1/cm
Lower pair 2, rough TO, LO: 800, 820 1/cm
Lower-mode factor at w_s: 0.9218
Reduced background permittivity: 1.936
Surface mode with lower modes: 1197.70 1/cm
Shift from lower modes: -3.18 1/cm
Static permittivity with lower modes: 3.70
Damping, rough: 70 1/cm
Peak shift from damping: -0.51 1/cm
Full width of surface response: 70.0 1/cm
Assumed downward drift of TO and LO: 5 1/cm
Resulting surface shift: -4.99 1/cm
Thermal occupation at 300 K: 0.00316
Thermal occupation at 400 K: 0.01349
OK
```
